# Why BCS gap iteration is slow, and how Newton's method helps: test program

```python
# Result under test: the zero-temperature BCS loop
#     F(D) = g D asinh(W/D)
# has the positive fixed point D* = W/sinh(1/g) with slope
# 1 - g tanh(1/g), close to 1 - g for small g, and Newton's method
# replaces its slow linear convergence by quadratic convergence.
# Symbols: D = gap, W = hbar*omega_D = cutoff energy,
# g = N(0)V = dimensionless coupling, N(0) = density of states per spin.
import numpy as np
from scipy.constants import e as charge_si, hbar as hbar_si
from scipy.optimize import brentq

nodes, weights = np.polynomial.legendre.leggauss(200)


def loop_by_diagonalization(gap, g, W):
    """One mean-field cycle: diagonalize, fill lower states, sum pairs."""
    half = 0.5 * W * (nodes + 1)
    xi = np.concatenate([-half, half])
    w = np.concatenate([weights, weights]) * 0.5 * W
    h = np.empty((xi.size, 2, 2))
    h[:, 0, 0] = xi
    h[:, 1, 1] = -xi
    h[:, 0, 1] = h[:, 1, 0] = -gap
    vectors = np.linalg.eigh(h)[1]
    pair_amplitude = vectors[:, 0, 0] * vectors[:, 1, 0]
    return g * np.sum(w * pair_amplitude)


def measured_slope(gap, g, W):
    step = 1e-4 * gap
    return (loop_by_diagonalization(gap + step, g, W)
            - loop_by_diagonalization(gap - step, g, W)) / (2 * step)


def F(gap, g, W):
    return g * gap * np.arcsinh(W / gap)


def F_slope(gap, g, W):
    return g * (np.arcsinh(W / gap) - W / np.hypot(W, gap))


def newton(gap, g, W):
    return gap - (gap - F(gap, g, W)) / (1 - F_slope(gap, g, W))


def log_newton(gap, g, W):
    c = W / np.hypot(W, gap)
    return gap * np.exp((F(gap, g, W) / gap - 1) / (g * c))


def exact_gap(g, W):
    return W / np.sinh(1 / g)


def run(update, start, g, W, n):
    seq = [start]
    for _ in range(n):
        seq.append(update(seq[-1], g, W))
    return np.array(seq)


def steps_to(update, start, g, W, tol):
    gap, target = start, exact_gap(g, W)
    for n in range(2000):
        if abs(gap / target - 1) < tol:
            return n
        gap = update(gap, g, W)
    raise RuntimeError("no convergence")


W = 30.0   # meV
g = 0.25

# Loop, fixed point, slope and Newton constant against diagonalization
table = []
for gt in (0.2, 0.25, 0.5, 1.0, 2.0):
    for gap in (0.02 * W, 0.3 * W, 2.0 * W):
        assert abs(loop_by_diagonalization(gap, gt, W)
                   / F(gap, gt, W) - 1) < 1e-10
        assert abs(measured_slope(gap, gt, W)
                   - F_slope(gap, gt, W)) < 1e-7
    root = brentq(lambda d: loop_by_diagonalization(d, gt, W) - d,
                  1e-3 * W, 5 * W, xtol=1e-13, rtol=1e-13)
    assert abs(root / exact_gap(gt, W) - 1) < 1e-9
    slope = measured_slope(root, gt, W)
    assert abs(slope - (1 - gt * np.tanh(1 / gt))) < 1e-7
    if gt <= 0.5:  # leading weak-coupling correction to 1 - g
        correction = 2 * gt * np.exp(-2 / gt)
        assert abs(slope - (1 - gt) - correction) < 0.03 * correction + 1e-7
    # Newton step built only from the diagonalized loop
    err = 1e-3
    d = root * (1 + err)
    d_new = d - (d - loop_by_diagonalization(d, gt, W)) / (
        1 - measured_slope(d, gt, W))
    constant = (d_new / root - 1) / err**2
    assert abs(constant / (0.5 * np.tanh(1 / gt)**2) - 1) < 0.01
    table.append((gt, root / W, slope, constant,
                  steps_to(F, W, gt, W, 1e-10),
                  steps_to(newton, W, gt, W, 1e-10)))
    assert table[-1][5] < table[-1][4]

gap_star = exact_gap(g, W)
slope_star = measured_slope(gap_star, g, W)

# Plain loop: monotone approach from both sides, rate and hidden error
plain = run(F, W, g, W, 60)
below = run(F, 1e-3 * W, g, W, 60)
assert np.all(np.diff(plain) < 0) and np.all(plain > gap_star)
assert np.all(np.diff(below) > 0) and np.all(below < gap_star)
plain_err = plain / gap_star - 1
observed_ratio = plain_err[41] / plain_err[40]
assert abs(observed_ratio - slope_star) < 1e-4
hidden = (plain[40] - gap_star) / (plain[40] - plain[41])
assert abs(hidden * (1 - slope_star) - 1) < 1e-3
per_digit = np.log(10) / -np.log(slope_star)
six_digits = steps_to(F, W, g, W, 1e-10) - steps_to(F, W, g, W, 1e-4)
assert abs(six_digits - 6 * per_digit) < 1.5  # whole steps are counted

# Newton: limit of the safe region and behaviour on its two sides
turn = brentq(lambda d: measured_slope(d, g, W) - 1,
              0.2 * gap_star, gap_star)
assert abs(turn / gap_star - np.exp(-1)) < 1e-3
fail = newton(0.9 * turn, g, W)
overshoot = newton(1.1 * turn, g, W)
assert fail < 0 and overshoot > gap_star
assert steps_to(newton, 1.1 * turn, g, W, 1e-10) < 15
s = 3.0  # weak-coupling form of the step
assert abs(newton(s * gap_star, g, W) / gap_star
           / (s / (1 + np.log(s))) - 1) < 0.02

# Logarithmic Newton: starts from 1e-6 W to W, and its quadratic constant
for start in (1e-6 * W, 1e-3 * W, 0.1 * W, W):
    assert steps_to(log_newton, start, g, W, 1e-10) < 8
for gt in (0.5, 1.0):
    delta = 1e-3
    moved = log_newton(exact_gap(gt, W) * np.exp(delta), gt, W)
    log_constant = np.log(moved / exact_gap(gt, W)) / delta**2
    assert abs(log_constant * -2 * np.cosh(1 / gt)**2 - 1) < 0.01

# One Newton step after ten plain steps
jump = newton(plain[10], g, W)
jump_err = jump / gap_star - 1
assert 0 < jump_err < plain_err[11]
equivalent = steps_to(F, plain[10], g, W, jump_err)

print(f"coupling g = {g}")
print(f"cutoff hbar*omega_D = {W} meV")
print(f"omega_D = {W * 1e-3 * charge_si / hbar_si:.4e} rad/s")
print(f"gap D* = {gap_star:.6f} meV")
print(f"gap D* = {gap_star * 1e-3 * charge_si * 1e7:.4e} erg")
print(f"weak-coupling gap 2W exp(-1/g) = {2*W*np.exp(-1/g):.6f} meV")
print(f"slope at D*, finite difference = {slope_star:.6f}")
print(f"1 - g tanh(1/g) = {1 - g*np.tanh(1/g):.6f}")
print(f"1 - g = {1 - g:.6f}")
print(f"observed error ratio, steps 40 to 41 = {observed_ratio:.6f}")
print(f"plain steps per decimal digit = {per_digit:.3f}")
print(f"plain steps from error 1e-4 to 1e-10 = {six_digits}")
print(f"error / next change at step 40 = {hidden:.4f}")
print(f"Newton mixing weight at D* = {1/(1-slope_star):.4f}")
print("plain loop: step, gap (meV), relative error")
for n in (0, 1, 2, 3, 5, 10, 11, 20, 40):
    print(f"  {n:2d} {plain[n]:10.6f} {plain_err[n]:.3e}")
print("Newton: step, gap (meV), relative error")
for n, d in enumerate(run(newton, W, g, W, 6)):
    print(f"  {n:2d} {d:10.6f} {d/gap_star-1:.3e}")
print("Newton in ln D: step, gap (meV), relative error")
for n, d in enumerate(run(log_newton, W, g, W, 3)):
    print(f"  {n:2d} {d:10.6f} {d/gap_star-1:.3e}")
print(f"Newton after 10 plain steps: gap = {jump:.6f} meV")
print(f"  its relative error = {jump_err:.3e}")
print(f"  plain steps needed instead = {equivalent}")
print(f"Newton limit (slope 1) = {turn:.6f} meV")
print(f"  limit / D* = {turn/gap_star:.5f}, 1/e = {np.exp(-1):.5f}")
print(f"  start {0.9*turn:.6f} meV goes to {fail:.6f} meV")
print(f"  start {1.1*turn:.6f} meV goes to {overshoot:.6f} meV")
print(f"steps to error 1e-10, Newton in ln D = "
      f"{steps_to(log_newton, W, g, W, 1e-10)}")
print("g, D*/W, slope, Newton constant, steps to 1e-10: plain, Newton")
for row in table:
    print("  %.2f %.6f %.6f %.4f %d %d" % row)
print("success")
```

It prints:

```
coupling g = 0.25
cutoff hbar*omega_D = 30.0 meV
omega_D = 4.5578e+13 rad/s
gap D* = 1.099307 meV
gap D* = 1.7613e-15 erg
weak-coupling gap 2W exp(-1/g) = 1.098938 meV
slope at D*, finite difference = 0.750168
1 - g tanh(1/g) = 0.750168
1 - g = 0.750000
observed error ratio, steps 40 to 41 = 0.750165
plain steps per decimal digit = 8.010
plain steps from error 1e-4 to 1e-10 = 49
error / next change at step 40 = 4.0026
Newton mixing weight at D* = 4.0027
plain loop: step, gap (meV), relative error
   0  30.000000 2.629e+01
   1   6.610302 5.013e+00
   2   3.664814 2.334e+00
   3   2.564707 1.333e+00
   5   1.714635 5.597e-01
  10   1.214474 1.048e-01
  11   1.184247 7.727e-02
  20   1.105410 5.551e-03
  40   1.099326 1.762e-05
Newton: step, gap (meV), relative error
   0  30.000000 2.629e+01
   1   5.544873 4.044e+00
   2   2.102427 9.125e-01
   3   1.274886 1.597e-01
   4   1.110340 1.004e-02
   5   1.099361 4.946e-05
   6   1.099307 1.222e-09
Newton in ln D: step, gap (meV), relative error
   0  30.000000 2.629e+01
   1   0.364508 -6.684e-01
   2   1.099068 -2.171e-04
   3   1.099307 -3.161e-11
Newton after 10 plain steps: gap = 1.104430 meV
  its relative error = 4.660e-03
  plain steps needed instead = 11
Newton limit (slope 1) = 0.404332 meV
  limit / D* = 0.36781, 1/e = 0.36788
  start 0.363899 meV goes to -3.454438 meV
  start 0.444765 meV goes to 4.667389 meV
steps to error 1e-10, Newton in ln D = 3
g, D*/W, slope, Newton constant, steps to 1e-10: plain, Newton
  0.20 0.013477 0.800018 0.4991 107 7
  0.25 0.036644 0.750168 0.4985 83 7
  0.50 0.275721 0.517986 0.4639 35 5
  1.00 0.850918 0.238406 0.2894 15 3
  2.00 1.919035 0.075766 0.1065 9 4
success
```
